**Gate-screened plasmon of a doped monolayer**

The program examines $\omega^2=(ne^2/m\varepsilon_0)\,q/[\varepsilon_t+\varepsilon_b\coth(qd)]$ and its long-wave limit $\omega=sq$, with $s=\sqrt{ne^2d/(m\varepsilon_0\varepsilon_b)}$. Here $n$ is the sheet density, $m$ the mass, $q$ the wavenumber, $d$ the gate distance, and $\varepsilon_b$ and $\varepsilon_t$ are the relative permittivities of the spacer and of the half-space above. It asserts agreement of the formula with a finite-difference Poisson solution and with the normal modes of a real-space charged fluid, with and without image charges. The largest relative errors are $2.5\times10^{-5}$ and $1.3\times10^{-4}$. Further assertions cover the long-wave expansion, the series-capacitance rule, the area integral of the image-screened interaction, the RPA velocity, the damping threshold, the size of retardation and the exchange integral. For $10^{13}\ \mathrm{cm^{-2}}$, half the free-electron mass and 10 nm of CaF$_2$ with rough permittivity 7, the output gives $s=9.54\times10^5$ m/s. Between wavelengths of 10 and 1 µm the mean power of $q$ is 0.998 with the gate and 0.500 without it. A disturbance of wavelength 1 µm that is released and left to itself needs a mobility above about 290 cm²/Vs to oscillate.

## Check in Python

```python
# Plasmon of a doped monolayer at distance d from a perfect metal gate.
# Result under test:
#   omega^2 = (n e^2/(m eps0)) q / (eps_t + eps_b coth(q d)),
#   long waves with gate: omega = s q, s = sqrt(n e^2 d/(m eps0 eps_b)),
#   without gate: omega proportional to sqrt(q).
# n: sheet density, m: mass, q: wavenumber, eps_b: relative permittivity of
# the spacer between sheet and gate, eps_t: that of the half-space above.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import circulant, eigvalsh, solve_banded
from scipy.optimize import brentq
from scipy.special import ellipkm1


def omega_formula(q, d, eps_t, eps_b, drive):
    """Derived dispersion; drive = n e^2/(m eps0); d = inf removes the gate."""
    return np.sqrt(drive * q / (eps_t + eps_b / np.tanh(q * d)))


def sheet_potential(q, below, eps_top, h):
    """Finite-difference Poisson solution at a unit charge sheet (eps0 = 1).
    below: layers (thickness, permittivity, inverse screening length), listed
    upwards from a grounded plane; the sheet lies on top of the last one."""
    eps, react = [], []
    for thick, e_r, inv_len in below + [(14 / q, eps_top, 0.0)]:
        cells = int(round(thick / h))
        eps.append(np.full(cells, e_r))
        react.append(np.full(cells, e_r * (q**2 + inv_len**2)))
    sheet = sum(len(a) for a in eps[:-1]) - 1
    eps, react = np.concatenate(eps), np.concatenate(react)
    size = len(eps) - 1
    bands = np.zeros((3, size))
    bands[1] = (eps[:-1] + eps[1:]) / h + h * (react[:-1] + react[1:]) / 2
    bands[0, 1:] = -eps[1:-1] / h
    bands[2, :-1] = -eps[1:-1] / h
    charge = np.zeros(size)
    charge[sheet] = 1.0
    return solve_banded((1, 1), bands, charge)[sheet]


# Electrostatics: potential from Poisson's equation against the formula
err_poisson = 0.0
for q in (0.05, 0.5, 2.0):
    phi = sheet_potential(q, [(1.0, 2.0, 0.0)], 3.0, 0.01)
    ratio = q * np.sqrt(phi) / omega_formula(q, 1.0, 3.0, 2.0, 1.0)
    err_poisson = max(err_poisson, abs(ratio - 1))
assert err_poisson < 5e-4

# Long-wave expansion against the same numerical solution
x, a = 0.05, 3.0 / 2.0
phi = sheet_potential(x, [(1.0, 2.0, 0.0)], 3.0, 0.01)
expansion = 1 - a * x / 2 + (3 * a**2 / 8 - 1 / 6) * x**2
assert abs(np.sqrt(2.0 * phi) - expansion) < 5e-4  # omitted order is x^3

# Screening metal and layer of finite thickness act as series capacitances
phi = sheet_potential(0.01, [(1.5, 1.0, 10.0), (1.0, 4.0, 0.0),
                             (0.1, 2.0, 0.0)], 1.0, 0.01)
d_eff = 1.0 + 4.0 * (0.1 + 0.1 / 2.0)
assert abs(phi * (0.01 + 4.0 / d_eff) - 1) < 2e-3

# Charge plus image: area integral of the interaction is finite, equal to d


def image_integrand(r, d):
    root = np.sqrt(r**2 + 4 * d**2)
    return 0.5 * 4 * d**2 / (root * (r + root))


for d in (0.7, 2.0):
    assert abs(quad(image_integrand, 0, np.inf, args=(d,))[0] / d - 1) < 1e-6


def fluid_modes(gated):
    """Normal modes of the charged fluid in real space, period 200 d, d = 1,
    uniform permittivity 1, with explicit sums over line charges and images."""
    points, period, copies = 800, 200.0, 400
    h = period / points
    sep = np.arange(points) * h
    sep = np.where(sep > period / 2, sep - period, sep)
    xs = sep[:, None] + period * np.arange(-copies, copies + 1)[None, :]

    def primitive(u):
        return u * np.log(u**2) - 2 * u

    kernel = -(primitive(xs + h / 2) - primitive(xs - h / 2)) / h
    if gated:
        kernel = kernel + np.log(xs**2 + 4.0)
    column = kernel.sum(axis=1)
    column = (column - column.mean()) * h / (4 * np.pi)
    second = np.zeros(points)
    second[0], second[1], second[-1] = 2 / h**2, -1 / h**2, -1 / h**2
    matrix = circulant(second) @ circulant(column)
    values = eigvalsh((matrix + matrix.T) / 2)
    return 2 * np.pi * np.arange(1, 5) / period, np.sqrt(values[1:8:2])


err_fluid = 0.0
for gated, distance in ((True, 1.0), (False, np.inf)):
    q_modes, w_modes = fluid_modes(gated)
    w_theory = omega_formula(q_modes, distance, 1.0, 1.0, 1.0)
    err_fluid = max(err_fluid, np.max(np.abs(w_modes / w_theory - 1)))
assert err_fluid < 2e-3


def rpa_ratio(q, interaction, g):
    """omega/(q v_F) from the 2D Lindhard condition; hbar = m = k_F = 1."""
    count = 1000
    angle = np.pi * np.arange(1, count + 1) / (count + 1)
    kx, weight = np.cos(angle), np.pi / (count + 1) * np.sin(angle)**2

    def condition(y):
        response = np.sum(weight / ((y - kx)**2 - q**2 / 4))
        return interaction * g / (2 * np.pi**2) * response - 1

    return brentq(condition, 1.02 + q / 2, 100.0)


err_rpa = 0.0
for strength in (1.0, 10.0, 100.0):
    numeric = rpa_ratio(1e-3, strength * 2 * np.pi / 4, 4)
    closed = (1 + strength) / np.sqrt(1 + 2 * strength)
    err_rpa = max(err_rpa, abs(numeric / closed - 1))
assert err_rpa < 1e-4
# Large-strength form of the velocity, at the last strength of the loop
assert abs(numeric**2 - strength / 2 - 0.75) < 5e-3

# Scattering: a free wave of real q oscillates only for s q > 1/(2 tau)
for tau_test in (2.0, 0.3):
    rates = np.linalg.eigvals(np.array([[0, -1j], [-1j, -1 / tau_test]]))
    expected = np.sqrt(max(0.0, 1 - 1 / (4 * tau_test**2)))
    assert abs(np.max(np.abs(rates.imag)) - expected) < 1e-8

# Exchange at the Fermi edge: integral of 1/|k - k_F| over the unit disc is 4
disc = quad(lambda k: 4 * k * ellipkm1(((1 - k) / (1 + k))**2) / (1 + k),
            0, 1)[0]
assert abs(disc - 4) < 1e-5

# Worked example: model monolayer on CaF2; material values are rough
e, hbar, eps0, c = const.e, const.hbar, const.epsilon_0, const.c
n, mass_ratio, d, g = 1e17, 0.5, 10e-9, 4
eps_b, eps_t, wavelength = 7.0, 1.0, 1e-6
m = mass_ratio * const.m_e
drive = n * e**2 / (m * eps0)
s = np.sqrt(drive * d / eps_b)
q = 2 * np.pi / wavelength
omega = omega_formula(q, d, eps_t, eps_b, drive)
kf = np.sqrt(4 * np.pi * n / g)
vf = hbar * kf / m
fermi = (hbar * kf)**2 / (2 * m)
strength = 2 * s**2 / vf**2

shift_qd = omega / (s * q) - 1
v_of_q = e**2 / (eps0 * q * (eps_t + eps_b / np.tanh(q * d)))
omega_rpa = rpa_ratio(q / kf, v_of_q * m / hbar**2, g) * q * vf
shift_fermi = omega_rpa / omega - 1
s_rpa = vf * (1 + strength) / np.sqrt(1 + 2 * strength)
assert abs((s_rpa / s - 1) / shift_fermi - 1) < 0.05

eps_mean = (eps_t + eps_b) / 2
mu_x = -e**2 * kf / (2 * np.pi**2 * eps_mean * eps0)
shift_exchange = mu_x / (4 * m * s**2)
r_s = m * e**2 / (4 * np.pi * eps_mean * eps0 * hbar**2
                  * np.sqrt(np.pi * n))

gate_length, layer, eps_layer = 0.05e-9, 0.6e-9, 6.0
shift_gate = np.sqrt(1 + eps_b * gate_length / d) - 1
shift_layer = np.sqrt(1 + eps_b * layer / (2 * eps_layer * d)) - 1

eps_inf, f_phonon = 2.0, 8e12
f_ratio = omega / (2 * np.pi * f_phonon)
eps_at_f = eps_inf + (eps_b - eps_inf) / (1 - f_ratio**2)
shift_phonon = np.sqrt(eps_b / eps_at_f) - 1


def retarded(y):
    w = y * omega
    k_b = np.sqrt(q**2 - eps_b * (w / c)**2)
    k_t = np.sqrt(q**2 - eps_t * (w / c)**2)
    return eps_t / k_t + eps_b / (k_b * np.tanh(k_b * d)) - drive / w**2


shift_retard = brentq(retarded, 0.9, 1.01) - 1
assert abs(shift_retard / (-eps_b * s**2 / (2 * c**2)) - 1) < 0.1

mob_cold, mob_warm = 0.5, 0.005  # m^2/(V s)
tau_cold, tau_warm = m * mob_cold / e, m * mob_warm / e
mob_min = e / (2 * m * s * q)
longest = 4 * np.pi * s * tau_cold

field = e * n / (eps0 * eps_b)
breakdown, barrier = 1e9, 3.0 * e
assert field * d * e < barrier  # barrier stays positive up to the gate
action = quad(lambda u: d * np.sqrt(2 * const.m_e
                                   * (barrier - e * field * d * u)) / hbar,
              0, 1)[0]
log_tunnel = -2 * action / np.log(10)

print(f"density: {n / 1e4:.1e} cm^-2")
print(f"mass: {mass_ratio:.2f} electron masses; degeneracy: {g}")
print(f"gate distance: {d * 1e9:.1f} nm")
print(f"permittivity: spacer {eps_b:.1f}, above {eps_t:.1f}")
print(f"linear-mode velocity s: {s:.4e} m/s")
print(f"main wavelength: {wavelength * 1e6:.1f} um; q d: {q * d:.4f}")
print("wavelength um | gated THz | linear law THz | ungated THz")
lengths = np.array([10e-6, 3e-6, 1e-6])
qs = 2 * np.pi / lengths
f_gate = omega_formula(qs, d, eps_t, eps_b, drive) / (2 * np.pi)
f_free = omega_formula(qs, np.inf, eps_t, eps_b, drive) / (2 * np.pi)
for length, k, fg, ff in zip(lengths, qs, f_gate, f_free):
    print(f"{length * 1e6:5.1f} | {fg / 1e12:.4f} | "
          f"{s * k / (2 * np.pi) / 1e12:.4f} | {ff / 1e12:.4f}")
span = np.log(qs[-1] / qs[0])
print(f"mean power of q, gated: {np.log(f_gate[-1] / f_gate[0]) / span:.4f}")
print(f"mean power of q, ungated: {np.log(f_free[-1] / f_free[0]) / span:.4f}")
print(f"Fermi velocity: {vf:.4e} m/s; s/v_F: {s / vf:.2f}")
print(f"RPA strength L: {strength:.1f}; RPA velocity: {s_rpa:.4e} m/s")
print(f"Fermi energy: {fermi / e * 1e3:.2f} meV")
for temp in (10, 300):
    print(f"kT/E_F at {temp} K: {const.k * temp / fermi:.3f}")
print(f"coupling r_s: {r_s:.2f}")
print("relative changes of frequency or velocity at the main wavelength:")
print(f"  finite q d: {100 * shift_qd:+.2f} %")
print(f"  Fermi motion (RPA): {100 * shift_fermi:+.2f} %")
print(f"  static exchange estimate: {100 * shift_exchange:+.2f} %")
print(f"  gate screening length {gate_length * 1e9:.2f} nm: "
      f"{100 * shift_gate:+.2f} %")
print(f"  layer {layer * 1e9:.1f} nm, permittivity {eps_layer:.0f}: "
      f"{100 * shift_layer:+.2f} %")
print(f"  spacer phonon at {f_phonon / 1e12:.0f} THz, high-frequency "
      f"permittivity {eps_inf:.0f}: {100 * shift_phonon:+.2f} %")
print(f"  retardation: {100 * shift_retard:+.4f} %")
for name, mob, tau in (("cold", mob_cold, tau_cold),
                       ("warm", mob_warm, tau_warm)):
    print(f"{name}: mobility {mob * 1e4:.0f} cm2/Vs, tau {tau * 1e12:.4f} ps, "
          f"s q tau {s * q * tau:.3f}")
print(f"least mobility for free oscillation at 1 um: {mob_min * 1e4:.0f} cm2/Vs")
print(f"longest freely oscillating wavelength, cold: {longest * 1e6:.1f} um")
print(f"gate field: {field / 1e8:.2f} MV/cm; voltage drop: {field * d:.2f} V")
print(f"rough breakdown field: {breakdown / 1e8:.0f} MV/cm")
print(f"log10 of WKB tunnelling factor, {barrier / e:.0f} eV barrier: "
      f"{log_tunnel:.1f}")
print(f"largest relative error, Poisson test: {err_poisson:.1e}")
print(f"largest relative error, fluid-mode test: {err_fluid:.1e}")
print(f"largest relative error, RPA test: {err_rpa:.1e}")
print("tests ok")
```

It prints:

```
density: 1.0e+13 cm^-2
mass: 0.50 electron masses; degeneracy: 4
gate distance: 10.0 nm
permittivity: spacer 7.0, above 1.0
linear-mode velocity s: 9.5358e+05 m/s
main wavelength: 1.0 um; q d: 0.0628
wavelength um | gated THz | linear law THz | ungated THz
 10.0 | 0.0953 | 0.0954 | 1.1253
  3.0 | 0.3174 | 0.3179 | 2.0545
  1.0 | 0.9487 | 0.9536 | 3.5585
mean power of q, gated: 0.9980
mean power of q, ungated: 0.5000
Fermi velocity: 1.2978e+05 m/s; s/v_F: 7.35
RPA strength L: 108.0; RPA velocity: 9.6019e+05 m/s
Fermi energy: 23.94 meV
kT/E_F at 10 K: 0.036
kT/E_F at 300 K: 1.080
coupling r_s: 4.21
relative changes of frequency or velocity at the main wavelength:
  finite q d: -0.51 %
  Fermi motion (RPA): +0.70 %
  static exchange estimate: -1.24 %
  gate screening length 0.05 nm: +1.73 %
  layer 0.6 nm, permittivity 6: +1.73 %
  spacer phonon at 8 THz, high-frequency permittivity 2: -0.51 %
  retardation: -0.0035 %
cold: mobility 5000 cm2/Vs, tau 1.4214 ps, s q tau 8.516
warm: mobility 50 cm2/Vs, tau 0.0142 ps, s q tau 0.085
least mobility for free oscillation at 1 um: 294 cm2/Vs
longest freely oscillating wavelength, cold: 17.0 um
gate field: 2.59 MV/cm; voltage drop: 2.59 V
rough breakdown field: 10 MV/cm
log10 of WKB tunnelling factor, 3 eV barrier: -56.6
largest relative error, Poisson test: 2.5e-05
largest relative error, fluid-mode test: 1.3e-04
largest relative error, RPA test: 3.7e-07
tests ok
```
